# Step Bunching by Adatom Drift between Impermeable Steps: test program

```python
"""Electromigration on a vicinal surface with impermeable steps.

Result under test: without deposition or desorption, weak drift gives the
terrace flux J = D c0 f l/(l + 2 d); a downhill force bunches the steps and
an uphill force makes their spacing even.

x: downhill direction       l: terrace width      D: adatom diffusion coefficient
f: force/(kT), > 0 downhill d: attachment length D/k, k = kinetic coefficient
c0: equilibrium adatom density at a step          omega: area per atom
G: 2*omega*A/(kT) for a step repulsion energy A/l^2 per unit step length
Scaled fluxes are J/(D c0); scaled time is omega*c0*D*t, but D*t in
moving_boundary_rate and the formula compared with it, and sigma*t in pair_run.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def weak_flux(l, f, d):
    return f * l / (l + 2 * d)


def boundary_flux(l, f, d, c_left=1.0, c_right=1.0):
    """Solve both edge conditions for c = A exp(fx) - j (exp(fx)-1)/f."""
    l = np.atleast_1d(np.asarray(l, dtype=float))
    matrix = np.empty((l.size, 2, 2))
    matrix[:, 0, 0] = 1.0
    matrix[:, 0, 1] = d
    matrix[:, 1, 0] = np.exp(f * l)
    matrix[:, 1, 1] = -np.expm1(f * l) / f - d
    right = np.empty((l.size, 2, 1))
    right[:, 0, 0] = c_left
    right[:, 1, 0] = c_right
    return np.linalg.solve(matrix, right)[:, 1, 0]


def lattice_flux(sites, l, f, d_left, d_right):
    """Stationary flux of biased hopping between discrete sites (D = c0 = 1)."""
    a = l / (sites - 1)
    hop_right = np.exp(f * a / 2) / a**2
    hop_left = np.exp(-f * a / 2) / a**2
    rates = np.zeros((sites, sites))
    for i in range(sites - 1):
        rates[i, i] -= hop_right
        rates[i + 1, i] += hop_right
        rates[i + 1, i + 1] -= hop_left
        rates[i, i + 1] += hop_left
    rates[0, 0] -= 1 / (d_left * a)
    rates[-1, -1] -= 1 / (d_right * a)
    source = np.zeros(sites)
    source[0] = 1 / d_left
    source[-1] = 1 / d_right
    occupation = np.linalg.solve(rates, -source)
    m = sites // 2
    return hop_right * occupation[m] - hop_left * occupation[m + 1]


def step_potential(l, G):
    """Chemical potential/(kT) of each step on a ring."""
    return G * (1 / l**3 - 1 / np.roll(l, 1)**3)


def width_rates(l, f, d, G=0.0):
    """Scaled rates of all terrace widths on a ring of steps."""
    mu = step_potential(l, G)
    flux = boundary_flux(l, f, d, 1 + mu, 1 + np.roll(mu, -1))
    velocity = np.roll(flux, 1) - flux
    return np.roll(velocity, -1) - velocity


def moving_boundary_rate(f, d, omega, cells):
    """Slow eigenvalue of diffusing adatoms plus two moving steps on a ring."""
    h = 1 / cells
    weight = np.ones(cells + 1)
    weight[[0, -1]] = 0.5
    face = (np.arange(cells) + 0.5) * h

    def rhs(y):
        c = y[:-1].reshape(2, cells + 1)
        l = np.array([y[-1], 2 - y[-1]])
        into_left = (c[:, 0] - 1) / d
        into_right = (c[:, -1] - 1) / d
        v = omega * (np.roll(into_right, 1) + into_left)
        l_dot = np.roll(v, -1) - v
        face_speed = v[:, None] + face * l_dot[:, None]
        slope = np.diff(c, axis=1) / (h * l[:, None])
        mean = (c[:, 1:] + c[:, :-1]) / 2
        inner = -slope + (f - face_speed) * mean
        flux = np.hstack([-into_left[:, None], inner, into_right[:, None]])
        c_dot = -np.diff(flux, axis=1) / (weight * h) - l_dot[:, None] * c
        c_dot = c_dot / l[:, None]
        return np.concatenate([c_dot.ravel(), l_dot[:1]])

    def jacobian(y):
        columns = []
        for i in range(y.size):
            z = y.astype(complex)
            z[i] += 1e-30j
            columns.append(rhs(z).imag / 1e-30)
        return np.array(columns).T

    state = np.ones(2 * (cells + 1) + 1)
    for _ in range(6):
        state = state - np.linalg.solve(jacobian(state), rhs(state))
    assert np.max(np.abs(rhs(state))) < 1e-9
    assert abs(state[-1] - 1) < 1e-6
    values = np.linalg.eigvals(jacobian(state))
    return values[np.argmin(np.abs(values))].real


# Flux law against discrete hopping, both directions and several d/l
worst_flux = 0.0
for f in (0.02, -0.02):
    for d in (0.1, 0.5, 3.0):
        ratio = lattice_flux(201, 1.0, f, d, d) / weak_flux(1.0, f, d)
        worst_flux = max(worst_flux, abs(ratio - 1))
assert worst_flux < 1e-4

# Unequal edges: lowest-order law and its correction linear in the drift
d_left, d_right = 0.2, 0.9
resistance = 1 + d_left + d_right
worst_unequal = 0.0
for f in (0.02, -0.02):
    ratio = lattice_flux(201, 1.0, f, d_left, d_right) / (f / resistance)
    linear_part = f * (d_right - d_left) / (2 * resistance)
    worst_unequal = max(worst_unequal, abs(ratio - 1 - linear_part))
assert worst_unequal < 1e-4

# Arbitrary drift, leading correction, sign of the slope, and d = 0
for f in (3.0, -3.0):
    formula = f / (1 + f * 0.5 / np.tanh(f / 2))
    assert abs(lattice_flux(401, 1.0, f, 0.5, 0.5) / formula - 1) < 1e-3
    assert np.all(np.diff(boundary_flux(np.linspace(0.1, 3, 40), f, 0.5)) * f > 0)
    assert np.ptp(boundary_flux(np.linspace(0.1, 3, 40), f, 0.0)) < 1e-12
loss = 1 - boundary_flux(1.0, 0.1, 0.5)[0] / weak_flux(1.0, 0.1, 0.5)
assert abs(loss / (0.1**2 * 0.5 / (6 * 2.0)) - 1) < 0.01

# Growth rate against the full time-dependent moving-boundary problem
full_rates = []
pair_rates = []
for f in (0.05, -0.05):
    full = moving_boundary_rate(f, 0.5, 1e-3, 20)
    predicted = 1e-3 * 4 * 2 * 0.5 * f / (1 + 2 * 0.5)**2
    assert abs(full / predicted - 1) < 0.01
    full_rates.append(full)
    pair_rates.append(predicted)
coarse = moving_boundary_rate(0.05, 0.5, 1e-3, 10)
grid_shift = abs(coarse / full_rates[0] - 1)
assert grid_shift < 1e-3

# Step potential against a numerical derivative of the repulsion energy
positions = np.array([0.0, 0.8, 2.1, 3.0, 4.3])


def ring_energy(x, G):
    return np.sum(0.5 * G / np.append(np.diff(x), x[0] + 5 - x[-1])**2)


ring_widths = np.append(np.diff(positions), positions[0] + 5 - positions[-1])
slopes = []
for i in range(5):
    shift = np.zeros(5)
    shift[i] = 1e-4
    difference = ring_energy(positions + shift, 0.3) - ring_energy(positions - shift, 0.3)
    slopes.append(difference / 2e-4)
assert np.allclose(slopes, step_potential(ring_widths, 0.3), rtol=1e-5, atol=1e-6)

# Dispersion relation against the response of a ring of twelve steps
q = 2 * np.pi * np.arange(12) / 12
for f in (0.02, -0.02):
    for G in (0.0, 1e-3):
        bump = np.zeros(12)
        bump[0] = 1e-4
        response = (width_rates(1 + bump, f, 0.5, G)
                    - width_rates(1 - bump, f, 0.5, G)) / 2e-4
        measured = np.fft.fft(response).real
        u = 1 - np.cos(q)
        sigma_q = 2 * u / 2.0 * (2 * 0.5 * f / 2.0 - 6 * G * u)
        assert np.max(np.abs(measured - sigma_q)) < 1e-3 * np.max(np.abs(sigma_q))

# Large disorder: uphill force evens the widths, downhill force spreads them
random_widths = np.random.default_rng(4).uniform(0.4, 1.6, 12)
random_widths *= 12 / random_widths.sum()
uphill = solve_ivp(lambda t, y: width_rates(y, -0.1, 0.5), (0, 800), random_widths,
                   t_eval=np.linspace(0, 800, 60), rtol=1e-8, atol=1e-10)
spread_up = uphill.y.std(axis=0)
assert uphill.success and np.all(np.diff(spread_up) < 0)
assert spread_up[-1] < 0.05 * spread_up[0]
assert np.all(np.diff(uphill.y.min(axis=0)) > -1e-7)


def nearly_touching(t, y):
    return y.min() - 0.05


nearly_touching.terminal = True
downhill = solve_ivp(lambda t, y: width_rates(y, 0.1, 0.5), (0, 800), random_widths,
                     events=nearly_touching, rtol=1e-8, atol=1e-10)
spread_down = downhill.y.std(axis=0)
assert downhill.status == 1 and np.all(np.diff(spread_down) > 0)

# Worked example: rough values for W(110), lengths in nm, energies in eV
temperature = 2100.0
kT = const.k * temperature / const.e
lattice = 0.3165
omega = lattice**2 / np.sqrt(2)
height = lattice / np.sqrt(2)
L = 100.0
d = 20.0
field_V_cm = 0.6
charge = 1.0
prefactor_cm2_s = 3e-3
barrier = 0.9
formation = 2.0
repulsion_A = 0.05
vapour_torr = 3e-11
resistivity_uohm_cm = 60.0
emissivity = 0.26

force = charge * field_V_cm * 1e-7
f = force / kT
D_cm2_s = prefactor_cm2_s * np.exp(-barrier / kT)
D = D_cm2_s * 1e14
coverage = np.exp(-formation / kT)
c0 = coverage / omega
flux = D * c0 * weak_flux(L, f, d)
M = L + 2 * d
scaled_sigma = 8 * d * f / M**2
sigma = coverage * D * scaled_sigma
edge_shift = f * L * d / M

# Pairing from widths 105/95 nm to 150/50 nm
delta0, delta1 = 5.0, 50.0
scaled_time = (M**2 * np.log(delta1 / delta0) - (delta1**2 - delta0**2) / 2) / (8 * f * d)
pair_time = scaled_time / (coverage * D)
G = 2 * omega * repulsion_A / kT


def narrow_reached(t, y):
    return y[1] - (L - delta1)


narrow_reached.terminal = True


def pair_run(G_value, duration, event):
    return solve_ivp(lambda t, y: width_rates(y, f, d, G_value) / scaled_sigma,
                     (0, duration), [L + delta0, L - delta0], method="LSODA",
                     events=event, rtol=1e-8, atol=1e-8)


plain = pair_run(0.0, 20, narrow_reached)
repelled = pair_run(G, 20, narrow_reached)
assert plain.status == 1 and repelled.status == 1
plain_time = plain.t_events[0][0] / sigma
repelled_time = repelled.t_events[0][0] / sigma
assert abs(plain_time / pair_time - 1) < 1e-4
assert repelled_time > plain_time


def pair_balance(narrow):
    wide = 2 * L - narrow
    push = 2 * G * (1 / narrow**3 - 1 / wide**3) * (2 * L + 4 * d)
    return push - 2 * d * f * (wide - narrow)


final_narrow = brentq(pair_balance, 2.0, 0.9 * L)
long_run = pair_run(G, 60, None)
assert long_run.success
assert abs(long_run.y[1, -1] / final_narrow - 1) < 1e-3

# Size of neglected effects
repulsion_share = 12 * G / L**4 * M / (2 * d * f)
drift_correction = (f * L)**2 * d / (6 * M)
mass = 183.84 * const.atomic_mass
evaporation = (vapour_torr * const.torr
               / np.sqrt(2 * np.pi * mass * const.k * temperature) * 1e-18)
evaporation_share = evaporation * L / flux
desorption_length = np.sqrt(D * c0 / evaporation)
layers_lost = evaporation * omega * pair_time
lag = sigma * L**2 / D
radiated = 2 * emissivity * const.Stefan_Boltzmann * temperature**4
joule = (field_V_cm * 100)**2 / (resistivity_uohm_cm * 1e-8)
thickness_mm = radiated / joule * 1e3
current_A_cm2 = field_V_cm / (resistivity_uohm_cm * 1e-6)
assert max(repulsion_share, evaporation_share, drift_correction, lag) < 0.2

print("TESTS IN SCALED UNITS")
print(f"largest relative flux deviation, hopping model: {worst_flux:.1e}")
print(f"same for unequal edges, with linear correction: {worst_unequal:.1e}")
print(f"moving-boundary rate, downhill: {full_rates[0]:.4e}")
print(f"formula for the same rate, downhill: {pair_rates[0]:.4e}")
print(f"moving-boundary rate, uphill: {full_rates[1]:.4e}")
print(f"relative shift, 10 to 20 cells: {grid_shift:.1e}")
print(f"random ring, initial width spread: {spread_up[0]:.3f}")
print(f"same ring, final spread, uphill: {spread_up[-1]:.4f}")
print(f"same ring, final spread, downhill: {spread_down[-1]:.3f}")
print("INPUTS, ROUGH W(110) VALUES AND MODEL CHOICES")
print(f"temperature: {temperature:.0f} K")
print(f"lattice constant: {lattice:.4f} nm")
print(f"terrace width l: {L:.0f} nm")
print(f"attachment length d: {d:.0f} nm")
print(f"electric field: {field_V_cm:.1f} V/cm")
print(f"effective charge magnitude: {charge:.0f} e")
print(f"diffusion prefactor: {prefactor_cm2_s:.0e} cm2/s")
print(f"diffusion barrier: {barrier:.1f} eV")
print(f"adatom formation energy: {formation:.1f} eV")
print(f"repulsion strength A: {repulsion_A:.2f} eV nm")
print(f"vapour pressure: {vapour_torr:.0e} Torr")
print(f"resistivity: {resistivity_uohm_cm:.0f} microohm cm")
print(f"emissivity: {emissivity:.2f}")
print("RESULTS")
print(f"thermal energy kT: {kT:.4f} eV")
print(f"area per atom: {omega:.4f} nm2")
print(f"step height: {height:.4f} nm")
print(f"miscut angle: {np.degrees(np.arctan(height / L)):.3f} degrees")
print(f"force: {force:.2e} eV/nm")
print(f"f = force/kT: {f:.3e} 1/nm")
print(f"f l: {f * L:.2e}")
print(f"diffusion coefficient: {D_cm2_s:.3e} cm2/s = {D:.3e} nm2/s")
print(f"equilibrium adatom coverage: {coverage:.3e}")
print(f"equilibrium adatom density c0: {c0:.3e} 1/nm2")
print(f"flux factor l/(l+2d) at 100 nm: {L / M:.4f}")
print(f"flux factor at 105 nm: {105 / (105 + 2 * d):.4f}")
print(f"flux factor at 95 nm: {95 / (95 + 2 * d):.4f}")
print(f"terrace flux J: {flux:.4f} atoms/(nm s)")
print(f"relative density shift at edges: {edge_shift:.2e}")
print(f"pairing rate, downhill force: {sigma:.3e} 1/s")
print(f"pairing rate, uphill force: {-sigma:.3e} 1/s")
print(f"e-folding time: {1 / sigma / 3600:.2f} h")
print(f"time 105/95 to 150/50 nm, formula: {pair_time / 3600:.2f} h")
print(f"same time, integrated: {plain_time / 3600:.2f} h")
print("NEGLECTED EFFECTS")
print(f"same time with step repulsion: {repelled_time / 3600:.2f} h")
print(f"repulsion share of initial pairing rate: {100 * repulsion_share:.2f} %")
print(f"narrow terrace at balance with repulsion, strictly alternating widths: {final_narrow:.1f} nm")
print(f"relative finite-drift correction to J: {drift_correction:.1e}")
print(f"evaporation per terrace / drift flux: {100 * evaporation_share:.2f} %")
print(f"diffusion length before desorption: {desorption_length / 1000:.0f} micrometre")
print(f"layers evaporated during pairing: {layers_lost:.3f}")
print(f"adatom lag, sigma l^2/D: {lag:.1e}")
print(f"current density: {current_A_cm2:.2e} A/cm2")
print(f"ribbon thickness for heat balance: {thickness_mm:.3f} mm")
print("no test failed")
```

Running it gives:

```
TESTS IN SCALED UNITS
largest relative flux deviation, hopping model: 2.9e-05
same for unequal edges, with linear correction: 6.4e-06
moving-boundary rate, downhill: 4.9977e-05
formula for the same rate, downhill: 5.0000e-05
moving-boundary rate, uphill: -4.9981e-05
relative shift, 10 to 20 cells: 3.1e-06
random ring, initial width spread: 0.306
same ring, final spread, uphill: 0.0005
same ring, final spread, downhill: 0.527
INPUTS, ROUGH W(110) VALUES AND MODEL CHOICES
temperature: 2100 K
lattice constant: 0.3165 nm
terrace width l: 100 nm
attachment length d: 20 nm
electric field: 0.6 V/cm
effective charge magnitude: 1 e
diffusion prefactor: 3e-03 cm2/s
diffusion barrier: 0.9 eV
adatom formation energy: 2.0 eV
repulsion strength A: 0.05 eV nm
vapour pressure: 3e-11 Torr
resistivity: 60 microohm cm
emissivity: 0.26
RESULTS
thermal energy kT: 0.1810 eV
area per atom: 0.0708 nm2
step height: 0.2238 nm
miscut angle: 0.128 degrees
force: 6.00e-08 eV/nm
f = force/kT: 3.316e-07 1/nm
f l: 3.32e-05
diffusion coefficient: 2.076e-05 cm2/s = 2.076e+09 nm2/s
equilibrium adatom coverage: 1.586e-05
equilibrium adatom density c0: 2.239e-04 1/nm2
flux factor l/(l+2d) at 100 nm: 0.7143
flux factor at 105 nm: 0.7241
flux factor at 95 nm: 0.7037
terrace flux J: 0.1101 atoms/(nm s)
relative density shift at edges: 4.74e-06
pairing rate, downhill force: 8.909e-05 1/s
pairing rate, uphill force: -8.909e-05 1/s
e-folding time: 3.12 h
time 105/95 to 150/50 nm, formula: 6.98 h
same time, integrated: 6.98 h
NEGLECTED EFFECTS
same time with step repulsion: 7.44 h
repulsion share of initial pairing rate: 4.96 %
narrow terrace at balance with repulsion, strictly alternating widths: 21.9 nm
relative finite-drift correction to J: 2.6e-11
evaporation per terrace / drift flux: 1.54 %
diffusion length before desorption: 166 micrometre
layers evaporated during pairing: 0.030
adatom lag, sigma l^2/D: 4.3e-10
current density: 1.00e+04 A/cm2
ribbon thickness for heat balance: 0.096 mm
no test failed
```
